Plasma edge and reflectivity minimum of a doped semiconductor

Free carriers lower the permittivity of a semiconductor, while its bound charges raise it. At one frequency the total permittivity is zero, and at a higher one the two contributions cancel and leave the value of vacuum. The first frequency is the plasma edge, the second a zero of the reflectivity. The position of that zero yields the ratio of carrier density to effective mass.

**Premises and conventions**

SI units are used, e > 0 is the elementary charge, and fields are real parts of complex amplitudes times exp(−iωt) with ω > 0. The premises are:

1. The semiconductor is nonmagnetic and fills the half-space z > 0. Light falls on it from vacuum at normal incidence.
2. There are N carriers per volume, with charge q = ±e, isotropic effective mass m* and momentum relaxation time τ. They respond linearly and locally to the macroscopic field E.
3. All other charges together give a relative permittivity ε∞, which is real, greater than 1 and constant over the frequencies considered.
4. The collision rate is small, ωτ ≫ 1. The main result is the limit 1/τ → 0, and the leading corrections at the minimum are then derived.

**Step 1: permittivity**

The displacement x of a carrier obeys

m* d²x/dt² + (m*/τ) dx/dt = qE.

For harmonic fields each time derivative gives a factor −iω, so

x = −qE / [m*(ω² + iω/τ)].

The carriers contribute the polarization Nqx. With q² = e², the total displacement field D = ε₀ε∞E + Nqx = ε₀εE gives

ε(ω) = ε∞ [1 − ωp² / (ω² + iω/τ)],  ωp² = N e² / (ε₀ ε∞ m*).  (1)

In the limit 1/τ → 0 this becomes

ε(ω) = ε∞ (1 − ωp²/ω²),  (2)

which is negative below ωp, zero at ωp and positive above it.

**Step 2: reflectivity**

Let the wave in the semiconductor have E along x, H along y and the space dependence exp(ikz). Maxwell's equations give kE = ωμ₀H and kH = ωε₀εE. Hence k = ñω/c with ñ² = ε, and H = ñE/(μ₀c).

For finite τ, equation (1) has Im ε > 0. The wave must decay into the half-space, so the root with Im ñ > 0 is taken; its real part is then positive too. The limit 1/τ → 0 of this root is ñ = i√(−ε) for ε < 0 and ñ = √ε for ε > 0.

Let the incident, reflected and transmitted electric amplitudes at z = 0 be 1, r and t. The magnetic field of the reflected wave has the opposite sign relative to its electric field. Continuity of the tangential E and H therefore requires

1 + r = t,  1 − r = ñt.

Elimination of t gives

r = (1 − ñ)/(1 + ñ),  R = |r|².  (3)

**Step 3: the three parts of the spectrum**

Below the edge, ñ = iκ with κ = √(−ε) > 0. The numbers 1 − iκ and 1 + iκ are complex conjugates with equal moduli, so R = 1. At ω = ωp, ñ = 0 and again R = 1.

Above the edge, ñ = n is real, with

n² = ε∞ (1 − ωp²/ω²).

As ω rises from ωp to infinity, n increases steadily from 0 towards √ε∞. The reflectivity and its slope are

R = [(n − 1)/(n + 1)]²,  dR/dn = 4(n − 1)/(n + 1)³.

Thus R falls while n < 1, vanishes at n = 1 and rises while n > 1. Because ε∞ > 1, the value n = 1 is reached at a finite frequency. Setting ε∞(1 − ωp²/ω²) = 1 gives

ω_min = ωp √[ε∞/(ε∞ − 1)].  (4)

Beyond ω_min the reflectivity rises towards

R∞ = [(√ε∞ − 1)/(√ε∞ + 1)]².  (5)

It approaches this limit from below, since n stays below √ε∞. To first order in ωp²/ω², n = √ε∞ [1 − ωp²/(2ω²)], and multiplication of the change in n by dR/dn at n = √ε∞ gives

R∞ − R ≈ [2√ε∞ (√ε∞ − 1)/(√ε∞ + 1)³] ωp²/ω².  (6)

If ε∞ were equal to 1, n would remain below 1 at every finite frequency, and R would fall steadily towards zero without a minimum. The background thus creates the minimum.

**Step 4: carrier density from the minimum**

Inserting ωp² from (1) into (4) cancels one factor ε∞:

ω_min² = N e² / [ε₀ m* (ε∞ − 1)].

Therefore

N/m* = ε₀ (ε∞ − 1) ω_min² / e².  (7)

The minimum determines N/m* once ε∞ is known. The high-frequency limit supplies ε∞: with ρ = √R∞, equation (5) inverts to

ε∞ = [(1 + ρ)/(1 − ρ)]²,  ε∞ − 1 = 4ρ/(1 − ρ)².  (8)

Two readings of the reflectivity spectrum, R∞ and ω_min, thus fix N/m*. 

**Step 5: leading effect of collisions at the minimum**

Let ω_min continue to denote the collisionless frequency (4), and define s = ω/ω_min and g = 1/(ω_minτ). Since ε∞ωp² = (ε∞ − 1)ω_min², equation (1) gives

u ≡ ε − 1 = (ε∞ − 1) [1 − 1/(s² + isg)].

At s = 1 and to first order in g, u = i(ε∞ − 1)g. Equation (3) can be written r = −u/(1 + √(1 + u))², which is −u/4 for small u. The reflectivity left at the minimum is therefore, to leading order,

R_min ≈ [(ε∞ − 1)/(4ω_minτ)]².  (9)

The position of the minimum also shifts. Reversing the sign of g replaces u by its complex conjugate and leaves R unchanged. Near s = 1, R is smooth and at g = 0 has the nonzero curvature d²R/ds² = (ε∞ − 1)²/2. The minimum thus lies at s = 1 + δ with δ of order g². To the order needed,

R ≈ |u|² (1 − Re u)/16,
Re u ≈ (ε∞ − 1)(2δ + g²),
Im u ≈ (ε∞ − 1) g (1 − 3δ).

Apart from terms independent of δ and terms of order g⁶, this gives

16R/(ε∞ − 1)² = (2δ + g²)² − 6g²δ − 2(ε∞ − 1)g²δ.

Setting the derivative with respect to δ to zero yields 8δ + 4g² − 6g² − 2(ε∞ − 1)g² = 0, or

δ = ε∞ / [4(ω_minτ)²].  (10)

Collisions move the minimum upward. If the shifted frequency is inserted in (7), N/m* comes out too large by the fraction 2δ, to leading order.

**Numerical illustration: a heavily doped semiconductor layer**

Consider a model doped semiconductor, thick enough to be treated as a half-space. Let its reflectivity tend to R∞ = 0.30 at high frequency and have its minimum at the photon energy ħω_min = 145 meV. These two readings define the exercise.

Equation (8) gives ε∞ = 11.7. Equation (7) then gives

N/m* = 1.63 × 10²⁰ cm⁻³ per free-electron mass.

For an assumed effective mass of 0.3 free-electron masses, this gives the carrier density N = 4.90 × 10¹⁹ cm⁻³.

By (4), the plasma edge lies at ħωp = 139 meV. The same carriers with ε∞ = 1 would have their edge at 475 meV, so the background lowers the edge by the factor √ε∞ = 3.42.

For an assumed relaxation time of 10⁻¹³ s, ω_minτ = 22.0. Equation (9) then gives a residual reflectivity of 0.015, and (10) implies that the collisionless formula overestimates N/m* by 1.2 percent, both to leading order. 